# Why duplicating a via does not square its average failure probability: verification in Python

```python
"""
Result under test: two vias that share a random relative dose x, and fail
independently at fixed x with probability p(x), fail together with probability
    E[p^2] = (E[p])^2 + Var[p].
A via fails when its hole absorbs at most n_crit photons (Poisson, mean mu*x).
The dose x is gamma distributed with mean 1 and standard deviation sigma.
s and c are minus the first and second derivatives of ln p with respect to x
at x = 1. All probabilities are per via or per via pair.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import gaussian_filter
from scipy.special import gammaincc, gammaln, pdtr
from scipy.stats import binom, gamma, norm, poisson

# Rough typical exposure parameters
wavelength_nm = 13.5
dose_mj_cm2 = 40.0
diameter_nm = 20.0
thickness_nm = 30.0
absorption_per_um = 5.0
threshold_fraction = 0.85
sigma = 0.015
pairs = 1e10

photon_j = const.h * const.c / (wavelength_nm * 1e-9)
photons_nm2 = dose_mj_cm2 * 1e-3 / 1e14 / photon_j
area_nm2 = np.pi * diameter_nm**2 / 4
absorbed = 1 - np.exp(-absorption_per_um * thickness_nm * 1e-3)
mu = photons_nm2 * area_nm2 * absorbed
n_crit = int(threshold_fraction * mu)

nodes, node_weights = np.polynomial.legendre.leggauss(400)


def p_fail(x, limit=n_crit):
    return gammaincc(limit + 1, mu * x)


def dose_average(func, sd=sigma, low=-10.0, high=10.0):
    """Integral of func times the gamma dose density, limits in units of sd."""
    z = (high + low) / 2 + (high - low) / 2 * nodes
    x = 1 + sd * z
    weight = node_weights * (high - low) / 2 * sd
    weight = weight * gamma.pdf(x, a=1 / sd**2, scale=sd**2)
    return np.sum(weight * func(x))


def moments(func, sd=sigma):
    mean = dose_average(func, sd)
    variance = dose_average(lambda x: (func(x) - mean)**2, sd)
    return mean, variance


p_nominal = p_fail(1.0)
p_mean, p_var = moments(p_fail)
joint = p_mean**2 + p_var
ratio = joint / p_mean**2

# Independent road: count distributions, with no average of p or p squared
shape = 1 / sigma**2


def mixed_count_pmf(count, mean):
    """Poisson count whose mean is multiplied by the gamma dose."""
    log_p = gammaln(count + shape) - gammaln(shape) - gammaln(count + 1)
    log_p += shape * np.log(shape / (shape + mean))
    log_p += count * np.log(mean / (shape + mean))
    return np.exp(log_p)


single_counts = np.arange(n_crit + 1)
single_pmf = mixed_count_pmf(single_counts, mu)
total = np.arange(2 * n_crit + 1)
both_given_total = (binom.cdf(n_crit, total, 0.5)
                    - binom.cdf(total - n_crit - 1, total, 0.5))
both_terms = mixed_count_pmf(total, 2 * mu) * both_given_total
joint_counts = both_terms.sum()
assert np.isclose(single_pmf.sum(), p_mean, rtol=1e-6, atol=0)
assert np.isclose(joint_counts, joint, rtol=1e-6, atol=0)

# Mean dose among failures, by dose weighting and by count inference
x_one = dose_average(lambda x: x * p_fail(x)) / p_mean
x_both = dose_average(lambda x: x * p_fail(x)**2) / joint
x_one_counts = np.sum(single_pmf * (shape + single_counts)
                      / (shape + mu)) / single_pmf.sum()
x_both_counts = np.sum(both_terms * (shape + total)
                       / (shape + 2 * mu)) / joint_counts
assert np.isclose(x_one, x_one_counts, rtol=1e-7)
assert np.isclose(x_both, x_both_counts, rtol=1e-7)

# Photon-splitting simulation, with a mild threshold so failures are common
rng = np.random.default_rng(12345)
samples = 1_000_000


def split_field(x):
    """One photon stream over a field of 20 equal cells; return two cells."""
    field = rng.poisson(20 * mu * x, size=samples)
    first = rng.binomial(field, 1 / 20)
    second = rng.binomial(field - first, 1 / 19)
    return first, second


fixed_a, fixed_b = split_field(np.ones(samples))
cov_fixed = np.cov(fixed_a, fixed_b)[0, 1]
assert abs(cov_fixed) < 5 * mu / np.sqrt(samples)
shared_x = rng.gamma(shape, 1 / shape, size=samples)
count_a, count_b = split_field(shared_x)
cov_shared = np.cov(count_a, count_b)[0, 1]
cov_formula = mu**2 * sigma**2
count_corr = mu * sigma**2 / (1 + mu * sigma**2)
cov_error = (mu + cov_formula) * np.sqrt(1 + count_corr**2)
cov_error /= np.sqrt(samples)
assert abs(cov_shared - cov_formula) < 5 * cov_error

mild_limit = int(0.95 * mu)
mild_mean, mild_var = moments(lambda x: p_fail(x, mild_limit))
mild_joint = mild_mean**2 + mild_var
fail_a, fail_b = count_a <= mild_limit, count_b <= mild_limit
sim_shared = np.mean(fail_a & fail_b)
sim_separate = np.mean(fail_a & np.roll(fail_b, 1))
mild_error = np.sqrt(mild_joint * (1 - mild_joint) / samples)
assert abs(sim_shared - mild_joint) < 5 * mild_error
assert abs(sim_separate - mild_mean**2) < 5 * mild_error
assert mild_var > 10 * mild_error

# Local steepness and curvature of ln p, against finite differences
s = mu * poisson.pmf(n_crit, mu) / p_nominal
c = s**2 - s * (mu - n_crit)
step = 1e-3
log_minus, log_zero, log_plus = np.log(p_fail(1 + step * np.arange(-1, 2)))
assert np.isclose(s, -(log_plus - log_minus) / (2 * step), rtol=1e-3)
assert np.isclose(c, -(log_plus - 2 * log_zero + log_minus) / step**2,
                  rtol=5e-3)

# Small-spread limit: the relative excess tends to (s*sigma)^2
tiny = 2e-4
tiny_mean, tiny_var = moments(p_fail, tiny)
assert np.isclose(tiny_var / tiny_mean**2, (s * tiny)**2, rtol=1e-2)

# Gaussian dose and the quadratic approximation to ln p
normal_z = 10 * nodes
normal_w = 10 * node_weights * norm.pdf(normal_z)
normal_p = p_fail(1 + sigma * normal_z)
normal_mean = np.sum(normal_w * normal_p)
normal_joint = np.sum(normal_w * normal_p**2)
normal_ratio = normal_joint / normal_mean**2


def quadratic_moment(m):
    width = 1 + m * c * sigma**2
    return (p_nominal**m / np.sqrt(width)
            * np.exp(m**2 * s**2 * sigma**2 / (2 * width)))


delta = sigma * normal_z
for m in (1, 2):
    model_p = p_nominal * np.exp(-s * delta - c * delta**2 / 2)
    assert np.isclose(np.sum(normal_w * model_p**m), quadratic_moment(m),
                      rtol=1e-7, atol=0)
quadratic_ratio = quadratic_moment(2) / quadratic_moment(1)**2
linear_ratio = np.exp((s * sigma)**2)
# The omitted cubic part of ln p permits an error of some tens of percent
assert abs(quadratic_ratio / normal_ratio - 1) < 0.30
assert linear_ratio > 5 * normal_ratio

# Neglected effect: random acid yield, rough mean of three acids per photon
acid_yield = 3
photon_counts = np.arange(500, 1901)
acid_fail_given_count = pdtr(acid_yield * n_crit, acid_yield * photon_counts)


def p_acid(x):
    return acid_fail_given_count @ poisson.pmf(photon_counts[:, None],
                                               mu * np.atleast_1d(x))


acid_mean, acid_var = moments(p_acid)
acid_joint = acid_mean**2 + acid_var
test_x = 0.87
acids = rng.poisson(acid_yield * rng.poisson(mu * test_x, 200_000))
acid_test = p_acid(test_x)[0]
acid_error = np.sqrt(acid_test * (1 - acid_test) / acids.size)
assert abs(np.mean(acids <= acid_yield * n_crit) - acid_test) < 5 * acid_error

# Neglected effect: dose correlation of 0.9 instead of perfect sharing
dose_corr = 0.9
partial_x = 1 + sigma * (np.sqrt(dose_corr) * normal_z[:, None]
                         + np.sqrt(1 - dose_corr) * normal_z[None, :])
partial_p = p_fail(partial_x) @ normal_w
partial_joint = np.sum(normal_w * partial_p**2)
assert np.isclose(np.sum(normal_w * partial_p), normal_mean, rtol=1e-6, atol=0)
assert normal_mean**2 < partial_joint < normal_joint

# Neglected effect: dose excursions cut off at three standard deviations
kept = dose_average(np.ones_like, low=-3, high=3)
cut_mean = dose_average(p_fail, low=-3, high=3) / kept
cut_joint = dose_average(lambda x: p_fail(x)**2, low=-3, high=3) / kept
low_probability = gamma.cdf(1 - 3 * sigma, a=shape, scale=1 / shape)
low_share = dose_average(lambda x: p_fail(x)**2, low=-10, high=-3) / joint

# Neglected effect: photons shared by electron blur between neighbouring holes
spacing_nm, blur_nm, grid_nm = 40.0, 3.0, 0.5
grid_x = np.arange(-40, 80 + grid_nm / 2, grid_nm)
grid_y = np.arange(-40, 40 + grid_nm / 2, grid_nm)
xx, yy = np.meshgrid(grid_x, grid_y, indexing="ij")
windows = []
for centre in (0.0, spacing_nm):
    disc = ((xx - centre)**2 + yy**2 <= (diameter_nm / 2)**2).astype(float)
    windows.append(gaussian_filter(disc, blur_nm / grid_nm, truncate=10))
blur_corr = np.sum(windows[0] * windows[1]) / np.sum(windows[0]**2)
assert blur_corr < 0.01 * count_corr

print(f"wavelength: {wavelength_nm:.1f} nm")
print(f"photon energy: {photon_j / const.e:.2f} eV")
print(f"mean dose in hole: {dose_mj_cm2:.1f} mJ/cm2")
print(f"incident photons: {photons_nm2:.2f} per nm2")
print(f"hole diameter: {diameter_nm:.1f} nm; area: {area_nm2:.1f} nm2")
print(f"film thickness: {thickness_nm:.1f} nm")
print(f"absorption coefficient: {absorption_per_um:.1f} per um")
print(f"absorbed fraction: {absorbed:.4f}")
print(f"mean absorbed count mu: {mu:.1f} photons")
print(f"threshold fraction: {threshold_fraction:.2f}")
print(f"failure threshold n_crit: {n_crit} photons")
print(f"relative shot noise: {100 / np.sqrt(mu):.2f} %")
print(f"shared dose spread sigma: {100 * sigma:.2f} %")
print(f"count correlation from shared dose: {count_corr:.3f}")
print(f"single failure at nominal dose: {p_nominal:.3e}")
print(f"average single failure: {p_mean:.3e}")
print(f"square of average: {p_mean**2:.3e}")
print(f"variance of conditional failure: {p_var:.3e}")
print(f"joint failure, mean squared + variance: {joint:.3e}")
print(f"joint failure, count road: {joint_counts:.3e}")
print(f"joint / squared average: {ratio:.2f}")
print(f"second fails given first failed: {joint / p_mean:.3e}")
print(f"via pairs: {pairs:.1e}")
print(f"expected failed pairs, squared average: {pairs * p_mean**2:.4f}")
print(f"expected failed pairs, true joint: {pairs * joint:.4f}")
print(f"mean relative dose given one failure: {x_one:.4f}")
print(f"mean relative dose given both fail: {x_both:.4f}")
print(f"same, below mean by: {(1 - x_both) / sigma:.2f} sigma")
print(f"probability of dose below -3 sigma: {low_probability:.3e}")
print(f"share of joint failures from there: {100 * low_share:.1f} %")
print(f"log-slope s: {s:.1f}; curvature c: {c:.0f}")
print(f"s times sigma: {s * sigma:.3f}")
print(f"ratio, Gaussian dose: {normal_ratio:.2f}")
print(f"ratio, quadratic log estimate: {quadratic_ratio:.2f}")
print(f"ratio, linear log estimate: {linear_ratio:.1f}")
for spread in (0.005, 0.010, 0.015, 0.020):
    mean, variance = moments(p_fail, spread)
    print(f"spread {100 * spread:.1f} %: average {mean:.2e}, "
          f"joint {mean**2 + variance:.2e}, "
          f"ratio {1 + variance / mean**2:.2f}")
print(f"mild test: squared average {mild_mean**2:.5f}, joint {mild_joint:.5f}")
print(f"mild simulation, shared dose: {sim_shared:.5f}")
print(f"mild simulation, separate doses: {sim_separate:.5f}")
print(f"acid yield: {acid_yield} per absorbed photon")
print(f"with acid noise: average {acid_mean:.3e}, joint {acid_joint:.3e}")
print(f"with acid noise: ratio {acid_joint / acid_mean**2:.2f}")
print(f"Gaussian dose: average {normal_mean:.3e}, joint {normal_joint:.3e}")
print(f"dose correlation {dose_corr:.1f}: joint {partial_joint:.3e}")
print(f"same: ratio {partial_joint / normal_mean**2:.2f}")
print(f"dose cut at 3 sigma: average {cut_mean:.3e}, joint {cut_joint:.3e}")
print(f"dose cut at 3 sigma: ratio {cut_joint / cut_mean**2:.2f}")
print(f"hole spacing: {spacing_nm:.1f} nm; blur sigma: {blur_nm:.1f} nm")
print(f"count correlation from blur, order of magnitude: {blur_corr:.2e}")
print("all assertions hold")
```

It prints:

```
wavelength: 13.5 nm
photon energy: 91.84 eV
mean dose in hole: 40.0 mJ/cm2
incident photons: 27.18 per nm2
hole diameter: 20.0 nm; area: 314.2 nm2
film thickness: 30.0 nm
absorption coefficient: 5.0 per um
absorbed fraction: 0.1393
mean absorbed count mu: 1189.6 photons
threshold fraction: 0.85
failure threshold n_crit: 1011 photons
relative shot noise: 2.90 %
shared dose spread sigma: 1.50 %
count correlation from shared dose: 0.211
single failure at nominal dose: 5.925e-08
average single failure: 1.139e-06
square of average: 1.297e-12
variance of conditional failure: 7.901e-11
joint failure, mean squared + variance: 8.031e-11
joint failure, count road: 8.031e-11
joint / squared average: 61.93
second fails given first failed: 7.052e-05
via pairs: 1.0e+10
expected failed pairs, squared average: 0.0130
expected failed pairs, true joint: 0.8031
mean relative dose given one failure: 0.9671
mean relative dose given both fail: 0.9454
same, below mean by: 3.64 sigma
probability of dose below -3 sigma: 1.178e-03
share of joint failures from there: 79.2 %
log-slope s: 183.9; curvature c: 974
s times sigma: 2.758
ratio, Gaussian dose: 71.89
ratio, quadratic log estimate: 77.81
ratio, linear log estimate: 2013.1
spread 0.5 %: average 8.83e-08, joint 1.70e-14, ratio 2.18
spread 1.0 %: average 2.60e-07, joint 8.27e-13, ratio 12.26
spread 1.5 %: average 1.14e-06, joint 8.03e-11, ratio 61.93
spread 2.0 %: average 5.61e-06, joint 5.26e-09, ratio 167.29
mild test: squared average 0.00397, joint 0.00798
mild simulation, shared dose: 0.00795
mild simulation, separate doses: 0.00400
acid yield: 3 per absorbed photon
with acid noise: average 1.209e-05, joint 2.345e-09
with acid noise: ratio 16.05
Gaussian dose: average 1.197e-06, joint 1.030e-10
dose correlation 0.9: joint 7.136e-11
same: ratio 49.80
dose cut at 3 sigma: average 9.380e-07, joint 1.678e-11
dose cut at 3 sigma: ratio 19.07
hole spacing: 40.0 nm; blur sigma: 3.0 nm
count correlation from blur, order of magnitude: 1.42e-08
all assertions hold
```
